# From the energy of a frozen spin spiral to a magnon energy: verification in Python

```python
"""Frozen-magnon energy converted to an adiabatic magnon energy.

Result under test (ferromagnet, one magnetic atom per cell, bilinear exchange):
    magnon energy = 2 g muB dE / (M sin(theta)^2)
dE    : energy per atom of a frozen spiral above the ferromagnet
theta : cone half-angle measured from the magnetisation axis
M     : atomic moment = m muB;  g = 2 for spin moments
Exchange energy: E = -sum_{i != j} J_ij e_i.e_j  (each pair counted twice),
optionally with the biquadratic term -sum_{i != j} B_ij (e_i.e_j)^2.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import expm
from scipy.special import zeta

MEV = 1e-3 * const.e                      # joule per meV
MU_B = const.physical_constants["Bohr magneton"][0]
HBAR_MEV_FS = const.hbar / MEV * 1e15     # meV fs
G = 2.0


def magnon_energy(d_energy, moment, theta):
    """Energy in the unit of d_energy; moment in Bohr magnetons."""
    return 2 * G * MU_B * d_energy / (moment * MU_B * np.sin(theta)**2)


def ring_coupling(n_sites, values):
    coupling = np.zeros((n_sites, n_sites))
    for distance, value in enumerate(values, start=1):
        for i in range(n_sites):
            coupling[i, (i + distance) % n_sites] = value
            coupling[i, (i - distance) % n_sites] = value
    return coupling


# ---- Quantum test: frozen energy and magnons from one Hamiltonian ----
def spin_matrices(spin):
    sz = np.arange(spin, -spin - 1, -1)
    raising = np.diag(np.sqrt(spin * (spin + 1) - sz[1:] * (sz[1:] + 1)), 1)
    sx = (raising + raising.T) / 2
    sy = (raising - raising.T) / 2j
    return sx, sy, np.diag(sz)


def site_operator(matrix, site, n_sites):
    dim = matrix.shape[0]
    left = np.eye(dim**site)
    right = np.eye(dim**(n_sites - site - 1))
    return np.kron(np.kron(left, matrix), right)


def quantum_ring_test(spin, theta, n_sites=5):
    coupling = ring_coupling(n_sites, [1.0, 0.3])
    single = spin_matrices(spin)
    ops = [[site_operator(a, i, n_sites) for a in single]
           for i in range(n_sites)]
    ham = np.zeros(ops[0][0].shape, dtype=complex)
    for i in range(n_sites):
        for j in range(i):
            for a in range(3):
                ham -= 2 * coupling[i, j] * ops[i][a] @ ops[j][a] / spin**2
    total_sz = sum(np.diag(ops[i][2]).real for i in range(n_sites))
    ferro = ham[0, 0].real
    sector = np.where(np.abs(total_sz - (n_sites * spin - 1)) < 1e-9)[0]
    exact = np.linalg.eigvalsh(ham[np.ix_(sector, sector)]) - ferro
    converted = []
    for mode in range(n_sites):
        state = np.ones(1, dtype=complex)
        for i in range(n_sites):
            phase = 2 * np.pi * mode * i / n_sites
            turn = expm(-1j * phase * single[2]) @ expm(-1j * theta * single[1])
            state = np.kron(state, turn[:, 0])
        cost = (np.vdot(state, ham @ state).real - ferro) / n_sites
        number = spin - np.sum(np.abs(state)**2 * total_sz) / n_sites
        energy = magnon_energy(cost, 2 * spin, theta)
        assert abs(number - 2 * spin * (1 - np.cos(theta)) / 2) < 1e-10
        # Energy per quantum held by the finite cone, from expectation values
        assert abs(cost / number - energy * (1 + np.cos(theta)) / 2) < 1e-9
        converted.append(energy)
    error = np.max(np.abs(np.sort(converted) - exact))
    assert error < 1e-9
    return error


# ---- Classical test: time integration of the full torque equation ----
def ring_energy(e, bilinear, biquadratic):
    dots = e @ e.T
    return -np.sum(bilinear * dots + biquadratic * dots**2)


def ring_gradient(e, bilinear, biquadratic):
    return -2 * (bilinear + 2 * biquadratic * (e @ e.T)) @ e


def spiral(n_sites, mode, theta):
    phase = 2 * np.pi * mode * np.arange(n_sites) / n_sites
    return np.column_stack([np.sin(theta) * np.cos(phase),
                            np.sin(theta) * np.sin(phase),
                            np.full(n_sites, np.cos(theta))])


def spiral_cost(theta, bilinear, biquadratic, mode):
    n = len(bilinear)
    return (ring_energy(spiral(n, mode, theta), bilinear, biquadratic)
            - ring_energy(spiral(n, 0, theta), bilinear, biquadratic)) / n


def precession_quantum(theta, bilinear, biquadratic, mode, moment):
    n = len(bilinear)
    start = spiral(n, mode, theta)

    def torque(_, flat):
        e = flat.reshape(n, 3)
        grad = ring_gradient(e, bilinear, biquadratic)
        return (G / (moment * HBAR_MEV_FS) * np.cross(e, grad)).ravel()

    duration = 20.0                       # fs, less than half a turn
    run = solve_ivp(torque, (0, duration), start.ravel(), method="DOP853",
                    rtol=1e-11, atol=1e-13)
    assert run.success
    end = run.y[:, -1].reshape(n, 3)
    assert np.max(np.abs(end[:, 2] - np.cos(theta))) < 1e-8
    ratio = (end[:, 0] + 1j * end[:, 1]) / (start[:, 0] + 1j * start[:, 1])
    angles = np.angle(ratio)
    assert np.ptp(angles) < 1e-6
    return HBAR_MEV_FS * np.mean(angles) / duration


# ---- Given inputs and the conversion in SI ----
cost_mev, theta, moment = 10.0, np.radians(30.0), 2.2
energy_joule = magnon_energy(cost_mev * MEV, moment, theta)
energy_mev = energy_joule / MEV
frequency_thz = energy_joule / const.h / 1e12
exchange_difference = cost_mev / np.sin(theta)**2
number_per_atom = moment * (1 - np.cos(theta)) / 2
energy_per_quantum = cost_mev / number_per_atom
assert abs(energy_mev - 73) < 0.5

quantum_errors = [quantum_ring_test(s, theta) for s in (0.5, 1.0)]

# Classical ring scaled so that its explicit spiral sum costs the given energy
n_ring, mode = 8, 3
tiny_cone = np.radians(0.5)
shape = ring_coupling(n_ring, [1.0, 0.2])
none = np.zeros_like(shape)
bilinear = shape * cost_mev / spiral_cost(theta, shape, none, mode)
small_cone_quantum = precession_quantum(tiny_cone, bilinear, none, mode, moment)
large_cone_quantum = precession_quantum(theta, bilinear, none, mode, moment)
# cos(0.5 degree) differs from one by 4e-5, which sets this tolerance
assert abs(small_cone_quantum / energy_mev - 1) < 1e-4
assert abs(large_cone_quantum / (energy_mev * np.cos(theta)) - 1) < 1e-6

# Biquadratic exchange: one cone angle is no longer enough
biq_ratio = 0.1
shape_1 = ring_coupling(n_ring, [1.0])
scale = cost_mev / spiral_cost(theta, shape_1, biq_ratio * shape_1, mode)
bil, biq = scale * shape_1, scale * biq_ratio * shape_1
rng = np.random.default_rng(1)
trial = rng.normal(size=(n_ring, 3))
trial /= np.linalg.norm(trial, axis=1)[:, None]
shift = rng.normal(size=(n_ring, 3))
step = 1e-5
slope = (ring_energy(trial + step * shift, bil, biq)
         - ring_energy(trial - step * shift, bil, biq)) / (2 * step)
analytic_slope = np.sum(ring_gradient(trial, bil, biq) * shift)
assert abs(slope - analytic_slope) < 1e-5 * (1 + abs(analytic_slope))
theta_2 = np.radians(15.0)
s1, s2 = np.sin(theta)**2, np.sin(theta_2)**2
cost_2 = spiral_cost(theta_2, bil, biq, mode)
leading = (cost_2 / s2 * s1 - cost_mev / s1 * s2) / (s1 - s2)
two_angle_energy = 2 * G / moment * leading
biq_dynamic = precession_quantum(tiny_cone, bil, biq, mode, moment)
assert abs(two_angle_energy / biq_dynamic - 1) < 1e-4
assert abs(energy_mev / biq_dynamic - 1) > 0.02

# ---- Neglected effects, with rough iron-like values ----
splitting_ev = 2.0
lattice_nm = 0.287
stiffness = 2.8                           # meV nm^2
temperature = 300.0
volume_nm3 = lattice_nm**3 / 2            # two atoms in the bcc cube
magnetisation = moment * MU_B / (volume_nm3 * 1e-27)
dipolar_mev = G * MU_B * const.mu_0 * magnetisation / MEV
thermal_mev = const.k * temperature / MEV
q_scale = np.sqrt(thermal_mev / stiffness)
integral = quad(lambda x: x**2 / np.expm1(x**2), 0, 7)[0]
thermal_number = volume_nm3 * q_scale**3 * integral / (2 * np.pi**2)
closed_number = (volume_nm3 * zeta(1.5)
                 * (thermal_mev / (4 * np.pi * stiffness))**1.5)
assert abs(thermal_number / closed_number - 1) < 1e-6
lost_fraction = G * thermal_number / moment

print(f"Input frozen-magnon cost: {cost_mev:.1f} meV per atom")
print(f"Input cone half-angle: {np.degrees(theta):.1f} degrees")
print(f"Input moment: {moment:.2f} Bohr magnetons")
print(f"sin^2(theta): {np.sin(theta)**2:.4f} (no unit)")
print(f"J(0)-J(q): {exchange_difference:.2f} meV")
print(f"Prefactor 2g/m: {2 * G / moment:.4f} (no unit)")
print(f"Adiabatic magnon energy: {energy_joule:.4e} J")
print(f"Adiabatic magnon energy: {energy_mev:.2f} meV")
print(f"Magnon frequency: {frequency_thz:.2f} THz")
print(f"Magnons per atom in the cone: {number_per_atom:.4f} (no unit)")
print(f"Cost per magnon in the cone: {energy_per_quantum:.2f} meV")
print(f"Energy for moment 2.15: "
      f"{magnon_energy(cost_mev, 2.15, theta):.2f} meV")
print(f"Energy for moment 2.25: "
      f"{magnon_energy(cost_mev, 2.25, theta):.2f} meV")
print(f"Quantum ring, S=1/2, largest error: {quantum_errors[0]:.1e} (units of J1)")
print(f"Quantum ring, S=1, largest error: {quantum_errors[1]:.1e} (units of J1)")
print(f"Time integration, cone 0.5 degrees: {small_cone_quantum:.2f} meV")
print(f"Time integration, cone 30 degrees: {large_cone_quantum:.2f} meV")
print(f"Assumed biquadratic/bilinear ratio: {biq_ratio:.2f} (no unit)")
print(f"Biquadratic ring, cost at 15 degrees: {cost_2:.4f} meV per atom")
print(f"Biquadratic ring, two-angle result: {two_angle_energy:.2f} meV")
print(f"Biquadratic ring, time integration: {biq_dynamic:.2f} meV")
print(f"Single-angle error in that ring: {energy_mev - biq_dynamic:.2f} meV")
print(f"Rough exchange splitting: {splitting_ev:.1f} eV")
print(f"Magnon energy / splitting: "
      f"{100 * energy_mev / (1000 * splitting_ev):.1f} percent")
print(f"Rough bcc lattice constant: {lattice_nm:.3f} nm")
print(f"Dipolar energy scale g muB mu0 Ms: {dipolar_mev:.3f} meV")
print(f"Rough spin-wave stiffness: {stiffness:.1f} meV nm^2")
print(f"Temperature of use: {temperature:.0f} K")
print(f"Thermal energy kT: {thermal_mev:.2f} meV")
print(f"Magnetisation lost to magnons: {100 * lost_fraction:.1f} percent")
print("all assertions hold")
```

Printed output:

```
Input frozen-magnon cost: 10.0 meV per atom
Input cone half-angle: 30.0 degrees
Input moment: 2.20 Bohr magnetons
sin^2(theta): 0.2500 (no unit)
J(0)-J(q): 40.00 meV
Prefactor 2g/m: 1.8182 (no unit)
Adiabatic magnon energy: 1.1652e-20 J
Adiabatic magnon energy: 72.73 meV
Magnon frequency: 17.59 THz
Magnons per atom in the cone: 0.1474 (no unit)
Cost per magnon in the cone: 67.86 meV
Energy for moment 2.15: 74.42 meV
Energy for moment 2.25: 71.11 meV
Quantum ring, S=1/2, largest error: 1.3e-14 (units of J1)
Quantum ring, S=1, largest error: 7.1e-15 (units of J1)
Time integration, cone 0.5 degrees: 72.72 meV
Time integration, cone 30 degrees: 62.98 meV
Assumed biquadratic/bilinear ratio: 0.10 (no unit)
Biquadratic ring, cost at 15 degrees: 2.7518 meV per atom
Biquadratic ring, two-angle result: 75.41 meV
Biquadratic ring, time integration: 75.40 meV
Single-angle error in that ring: -2.68 meV
Rough exchange splitting: 2.0 eV
Magnon energy / splitting: 3.6 percent
Rough bcc lattice constant: 0.287 nm
Dipolar energy scale g muB mu0 Ms: 0.251 meV
Rough spin-wave stiffness: 2.8 meV nm^2
Temperature of use: 300 K
Thermal energy kT: 25.85 meV
Magnetisation lost to magnons: 1.8 percent
all assertions hold
```
